# Volatilization of an Oxide Plate in Laminar Flow: The Square-Root Velocity Law

A silica surface in hot, wet combustion gas loses material although it is far below its boiling point. Water vapour converts the oxide into a gaseous hydroxide,

$$\mathrm{SiO_2(s)+2H_2O(g)\rightleftharpoons Si(OH)_4(g)},$$

and the stream carries the hydroxide away. If the surface reaction is fast, the gas touching the oxide stays saturated, and the loss is set by how quickly the vapour crosses the slow layer of gas near the wall. A faster stream thins this layer. How much faster does the oxide then disappear?

## The model

A flat plate of length $L$ lies along $x$, from a sharp leading edge at $x=0$, with gas at $y>0$. The stream has uniform speed $U$, kinematic viscosity $\nu$ and vapour diffusivity $D$. The molar vapour concentration $c$ equals $c_s$ at the wall and zero in the oncoming gas. All fluxes below are for one face, per unit area.

For an ideal gas at temperature $T$, equilibrium at the wall gives

$$p_s=K\frac{p_w^2}{p^\circ},\qquad c_s=\frac{p_s}{RT},\qquad K=e^{-(\Delta H-T\Delta S)/RT},$$

where $p_w$ is the water pressure and $p^\circ=1$ bar. The vapour is dilute, so its release does not blow gas away from the wall. Properties are constant, the flow is steady and laminar, and the plate stays flat and covered by oxide.

Let $\delta$ be the layer thickness at distance $x$. Gas spends a time of order $x/U$ over the plate, during which momentum diffuses a distance $\delta\sim\sqrt{\nu x/U}$. For momentum, streamwise diffusion is smaller than diffusion across the layer by about $(\delta/x)^2\sim\nu/(Ux)$. It is dropped when $Ux/\nu\gg1$. For a vapour with $D>\nu$ the stricter condition $Ux/D\gg1$ is also needed. A uniform outer stream has no pressure gradient at this order, so

$$u_x+v_y=0,\qquad uu_x+vu_y=\nu u_{yy},\qquad uc_x+vc_y=Dc_{yy}.$$

Subscripts $x,y$ denote derivatives. At the wall $u=v=0$ and $c=c_s$; far away, and at $x=0$, $u=U$ and $c=0$.

With $J$ the flux averaged over the plate, define

$$Re=\frac{UL}{\nu},\qquad Sc=\frac{\nu}{D},\qquad Sh=\frac{JL}{Dc_s}.$$

The result to be derived is

$$\boxed{J=\frac{Dc_s}{L}\,Sh,\qquad Sh\simeq0.664\,Re^{1/2}Sc^{1/3}}$$

for $Sc$ of order one and above.

## First derivation: the profile at the wall

The thickness estimate suggests the variable $\eta=y\sqrt{U/(\nu x)}$. Introduce a stream function $\psi$ with $u=\psi_y$ and $v=-\psi_x$, which satisfies continuity, and try $\psi=\sqrt{\nu Ux}\,f(\eta)$. Since $\eta_x=-\eta/(2x)$,

$$u=Uf',\qquad v=\frac12\sqrt{\frac{\nu U}{x}}\,(\eta f'-f).$$

The two inertial terms are

$$uu_x=-\frac{U^2}{2x}\eta f'f'',\qquad vu_y=\frac{U^2}{2x}(\eta f'-f)f''.$$

Their sum is $-(U^2/2x)ff''$, while $\nu u_{yy}=(U^2/x)f'''$. Hence

$$f'''+\tfrac12ff''=0,\qquad f(0)=f'(0)=0,\quad f'(\infty)=1.$$

The missing wall value $\beta=f''(0)$ follows from one trial integration. Let $F$ solve the same equation with $F(0)=F'(0)=0$ and $F''(0)=1$, and let $F'(\infty)=A$. The function $f(\eta)=bF(b\eta)$ is also a solution, because $f'''$ and $ff''$ both acquire the factor $b^4$. Its slope at infinity is $b^2A$, so $b=A^{-1/2}$ and $\beta=b^3=A^{-3/2}$. Numerical integration gives $\beta=0.332$.

For the vapour put $c=c_s[1-\theta(\eta)]$. The same cancellation in the transport terms gives

$$uc_x+vc_y=\frac{c_sU}{2x}f\theta',\qquad Dc_{yy}=-\frac{c_sDU}{\nu x}\theta''.$$

Equating them and multiplying by $\nu x/(c_sDU)$,

$$\theta''+\tfrac12Sc\,f\theta'=0,\qquad\theta(0)=0,\quad\theta(\infty)=1.$$

This is first order in $\theta'$. One integration gives

$$\theta'(\eta)=g\exp\left[-\frac{Sc}{2}\int_0^\eta f\,d\eta'\right],\qquad g=\theta'(0).$$

A second integration, from zero to infinity, must give one. Therefore

$$g(Sc)=\left\{\int_0^\infty\exp\left[-\frac{Sc}{2}\int_0^\eta f\,d\eta'\right]d\eta\right\}^{-1}.$$

The outward flux at $x$ is

$$J_{\rm loc}=-Dc_y\big|_0=Dc_s\,g\sqrt{\frac{U}{\nu x}}.$$

It diverges at the leading edge, where the model layer has zero thickness, but the divergence is integrable:

$$J=\frac1L\int_0^LJ_{\rm loc}\,dx=\frac{Dc_sg}{L}\sqrt{\frac U\nu}\;2\sqrt L=2J_{\rm loc}(L).$$

Thus

$$Sh=2g(Sc)\,Re^{1/2}.$$

The speed enters through $Re$ alone, so $J\propto U^{1/2}$ at every $Sc$ within this model. The cube root of $Sc$ has not been used.

That factor comes from $g$. At $Sc=1$, $\theta=f'$ satisfies the vapour equation and its boundary conditions, so $g=\beta$. At large $Sc$ the vapour stays close to the wall, where $f\simeq\beta\eta^2/2$. The exponent becomes $-Sc\,\beta\eta^3/12$. Since $\int_0^\infty e^{-m\eta^3}d\eta=\Gamma(4/3)m^{-1/3}$,

$$g\to\frac{(\beta/12)^{1/3}}{\Gamma(4/3)}Sc^{1/3}=0.339\,Sc^{1/3}.$$

The prefactor 0.339 is close to the value 0.332 at $Sc=1$. This near equality suggests trying $g\simeq0.332\,Sc^{1/3}$ for the values between as well, and doubling it gives 0.664. At 25 values of $Sc$ between 0.6 and 1000, the correlation differs from the integral for $g$ by between $-2.0\%$ and $+1.1\%$ of the latter.

Small $Sc$ is different. The vapour then spreads far beyond the viscous layer, where $f\simeq\eta$, and

$$g\to\left[\int_0^\infty e^{-Sc\,\eta^2/4}d\eta\right]^{-1}=\sqrt{\frac{Sc}{\pi}}.$$

The power of $Sc$ changes from one third to one half, so the correlation becomes too large. At $Sc=0.1$ it is already 10% above the integral. The square root in $U$ survives.

## Second derivation: the vapour carried past the end

The mean release can also be found without the flux at each point. In steady flow, all vapour released by the plate must cross the plane $x=L$. Between neighbouring streamlines the volume flow per unit width is $d\psi$, hence

$$JL=\int_0^\infty c(L,\psi)\,d\psi.$$

Use $(x,\psi)$ as coordinates. From $\psi_y=u$ and $\psi_x=-v$,

$$\left.\partial_y\right|_x=u\,\partial_\psi,\qquad\left.\partial_x\right|_y=\left.\partial_x\right|_\psi-v\,\partial_\psi.$$

In $uc_x+vc_y$ the terms $-uv\,\partial_\psi c$ and $+vu\,\partial_\psi c$ cancel, leaving $u\,\partial_xc$ at fixed $\psi$. Diffusion becomes $Du\,\partial_\psi(u\,\partial_\psi c)$. Division by $u$, and the same steps for momentum, give

$$\partial_xu=\nu\,\partial_\psi(u\,\partial_\psi u),\qquad\partial_xc=D\,\partial_\psi(u\,\partial_\psi c).$$

Now set $x=LX$, $\psi=\sqrt{\nu UL}\,s$, $u=U\hat u$ and $c=c_s\hat c$. Every dimensional factor cancels except the ratio of diffusivities:

$$\partial_X\hat u=\partial_s(\hat u\,\partial_s\hat u),\qquad\partial_X\hat c=\frac1{Sc}\partial_s(\hat u\,\partial_s\hat c).$$

The boundary values are zeros and ones. The integral of $\hat c$ over $s$ at $X=1$ is therefore a number $N(Sc)$, and

$$J=\frac1L\,c_s\sqrt{\nu UL}\,N(Sc)=c_s\sqrt{\frac{\nu U}{L}}\,N(Sc).$$

This is the square-root law again, before any profile is known. A speed four times higher carries gas past four times faster, but the vapour-laden layer is half as thick, so twice as much vapour leaves.

The coefficient needs the wall shear rate $a(x)=u_y|_0=(u\,\partial_\psi u)_0$. The flow at $x$ does not depend on the plate downstream, so the scaling may be applied with $L$ replaced by $x$:

$$a=\beta\,\frac{U^2}{\sqrt{\nu Ux}}=\beta\,\frac{U^{3/2}}{\sqrt{\nu x}}.$$

The constant is the same $\beta=0.332$, since $u_y|_0=Uf''(0)\sqrt{U/(\nu x)}$.

**Equal diffusivities.** If $Sc=1$, then $c/c_s=1-u/U$ solves the vapour equation with the right boundary values. Integrating the momentum equation over $\psi$ gives

$$\frac{d}{dx}\int_0^\infty(U-u)\,d\psi=\nu a.$$

The deficit vanishes at $x=0$, so

$$JL=\frac{c_s}{U}\int_0^L\nu a\,dx=2\beta c_s\sqrt{\nu UL}.$$

Dividing by $Dc_s$, with $D=\nu$, gives $Sh=2\beta Re^{1/2}=0.664\,Re^{1/2}$. Vapour release and drag are the same calculation in this case.

**Slow vapour diffusion.** At large $Sc$ the vapour lies where $u=ay$. Then $\psi=ay^2/2$ and $u=\sqrt{2a\psi}$. Define $\xi$ by $d\xi=D\sqrt{2a}\,dx$ and $\xi(0)=0$. The vapour equation becomes

$$\partial_\xi c=\partial_\psi(\psi^{1/2}\partial_\psi c).$$

Put $c=c_sH(\zeta)$ with $\zeta=\psi/\xi^{2/3}$. The left side is $-\tfrac23c_s\zeta H'/\xi$ and the right side $c_s(\zeta^{1/2}H')'/\xi$. With $q=-\zeta^{1/2}H'$ this reads

$$q'=-\tfrac23\zeta^{1/2}q,\qquad q=q_0e^{-4\zeta^{3/2}/9}.$$

The fall of $H$ from one to zero fixes $q_0$. Using $\zeta=r^2$,

$$1=\int_0^\infty\zeta^{-1/2}q\,d\zeta=2q_0\int_0^\infty e^{-4r^3/9}dr=2q_0\left(\frac94\right)^{1/3}\Gamma\!\left(\frac43\right).$$

Integrating $(\zeta^{1/2}H')'=-\tfrac23\zeta H'$ over all $\zeta$, by parts on the right, gives $q_0=\tfrac23\int_0^\infty H\,d\zeta$. Therefore $JL=\tfrac32q_0c_s\,\xi(L)^{2/3}$. Since $\int_0^Lx^{-1/4}dx=\tfrac43L^{3/4}$,

$$\xi(L)=\frac43D\sqrt{2\beta}\,U^{3/4}\nu^{-1/4}L^{3/4}.$$

Substitution, with the numerical factors gathered under one cube root, yields

$$Sh=\frac{(2\beta/3)^{1/3}}{\Gamma(4/3)}Re^{1/2}Sc^{1/3}=0.677\,Re^{1/2}Sc^{1/3}.$$

This is twice the first derivation's limit, because $2(\beta/12)^{1/3}=(2\beta/3)^{1/3}$. The correlation with 0.664 matches the case $Sc=1$ and lies 2% below the large-$Sc$ limit.

## What each derivation assumes

Both rest on the boundary-layer equations, a saturated wall, constant properties and a clean stream. Neither can repair an error in those assumptions.

The first also assumes that the profiles depend on $\eta$ alone, which the equations and boundary conditions permit. In return it gives the local flux and, through one integral, the coefficient at any $Sc$. The second needs no similar profiles to obtain the velocity law; it uses conservation of vapour and a change of scale. Its closed coefficients hold at $Sc=1$ and at large $Sc$, and the range between them is bridged by the correlation. The two routes share the number $\beta$, so they are not independent evidence for it.

The equations in $(x,\psi)$ were also marched numerically from the leading edge, without assuming similarity. With the gas and plate of the example below and one fixed grid in $\psi$, speeds of 5, 20 and 80 m/s gave a velocity exponent of 0.5000 between the extremes. At 20 m/s the trailing-edge flux was 0.501 of the mean, against the derived one half.

## Silica in wet combustion gas

Take $T=1600$ K, a total pressure $P=10$ bar, $p_w=1$ bar, $L=2.0$ cm and $U=20$ m/s. Rough typical gas properties are $\nu=2.61\times10^{-5}$ and $D=2.0\times10^{-5}$ m²/s. The reaction values, also rough, are $\Delta H=57$ kJ/mol and $\Delta S=-66$ J/(mol K). They give $K=4.92\times10^{-6}$, hence $p_s=0.492$ Pa and $c_s=3.70\times10^{-5}$ mol/m³. Then

$$Re=\frac{20\times0.020}{2.61\times10^{-5}}\simeq1.53\times10^4,\qquad Sc=1.31,$$

$$Sh=0.664\,(1.53\times10^4)^{1/2}(1.31)^{1/3}\simeq89.8.$$

The mean transfer velocity is $k=ShD/L=0.0898$ m/s, and

$$J=kc_s=3.32\times10^{-6}\ \mathrm{mol\,m^{-2}\,s^{-1}}.$$

Each hydroxide molecule removes one SiO₂ unit, of molar mass 60.1 g/mol. The oxide loss is 0.072 mg cm⁻² h⁻¹, or 0.33 µm/h for an oxide density of 2200 kg/m³. With all else fixed, the correlation gives 0.16 µm/h at 5 m/s and 0.65 µm/h at 80 m/s: each fourfold rise in speed doubles the loss. The marched values are about 0.4% higher.

Pressure acts differently. Written out,

$$J=0.664\,U^{1/2}L^{-1/2}D^{2/3}\nu^{-1/6}c_s.$$

At fixed temperature, and with the effect of composition on the gas properties neglected, both $D$ and $\nu$ vary as $1/P$, so $J\propto U^{1/2}p_w^2P^{-1/2}$. At fixed water fraction this is $U^{1/2}P^{3/2}$.

## Where a real part departs from the model

These conditions resemble a gas-turbine hot section, where silica-forming ceramics meet water vapour. Real parts are curved, often see faster and turbulent gas, and may have blunt edges; these shape effects and free-stream turbulence are not sized here, nor are other hydroxide species. On a silicon-based ceramic, the calculated rate is the loss of oxide, which oxidation beneath it must replace.

The rate is sensitive to the thermochemistry: an error of 10 kJ/mol in $\Delta H$ changes it by a factor of 2.1. If the layer is tripped into turbulence, the rough empirical correlation $Sh=0.037Re^{0.8}Sc^{1/3}$, extrapolated to these $Re$, gives 1.0 times the laminar rate at 20 m/s and 1.5 times at 80 m/s. The equality at 20 m/s is a crossing of two formulas and does not show that turbulence is harmless. The velocity exponent would be 0.8.

Gas 200 K hotter than the wall changes the rate little in a rough estimate with properties taken at the mean temperature, 1700 K. With $D\propto T^{1.75}$ and $\nu\propto T^{1.70}$, the factor $D^{2/3}\nu^{-1/6}$ rises by 5.5%, which is the figure printed in the output. The gas density must be taken at the same temperature, because at uniform pressure ordinary diffusion follows the gradient of the vapour's mole fraction $X$, with flux $-(P/RT)D\,\partial_yX$. This replaces $c_s$ by $c_s\times1600/1700$, and the product of the two factors is 0.99, a fall of about 1%. This estimate leaves out thermal diffusion, which usually drives a heavy vapour towards the colder wall and can lower the rate by a similar or somewhat larger amount. The region with $Ux/\nu<100$, where the boundary-layer approximation is doubtful, supplies 8% of the calculated release. That is a share of the release, not an error estimate.

Finite surface kinetics puts a second resistance in series:

$$J\simeq\frac{c_s}{1/k+1/(\alpha k_{\rm kin})},\qquad k_{\rm kin}=\sqrt{\frac{RT}{2\pi M}},$$

where $M$ is the molar mass of the vapour and $\alpha$ its sticking probability. Here $k/k_{\rm kin}=6.1\times10^{-4}$, so a 10% loss of rate requires $\alpha\simeq0.0055$. The formula uses the plate-mean $k$ and is approximate, because kinetics limits the release first near the leading edge, where the local transfer velocity is largest. For much smaller $\alpha$ the rate tends to $\alpha k_{\rm kin}c_s$ and no longer depends on $U$. Water depletion at the wall is negligible, about $2p_s/p_w\simeq10^{-5}$ if water and hydroxide have similar transfer velocities.

Time sets another limit. The layer in which the gas reaches 99% of $U$ is 0.79 mm thick at the trailing edge. At the initial rate, mean recession reaches a tenth of that in about 240 h. This is not a period over which the whole plate stays flat. The local loss varies as $x^{-1/2}$ and the layer thickness as $x^{1/2}$, so their ratio grows as $1/x$ towards the leading edge, where the shape changes much sooner. Once the shape has changed appreciably, the rate must be recalculated. The numerical output follows.

## Computed values

```
Blasius wall shear f''(0): 0.33206
mean Sherwood prefactor 2f''(0): 0.6641
large-Sc prefactor of g, analytic: 0.3387
same at Sc=1e4, quadrature: 0.3387
Sc rule error, Sc 0.6-1000: -1.96 to 1.12 %
Sc rule error at Sc=0.1: 10.1 %
temperature: 1600 K; plate length: 2.0 cm
total pressure: 10 bar; water: 1 bar
gas molar mass: 28 g/mol
gas viscosity: 5.50e-05 Pa s
gas density: 2.105 kg/m3
kinematic viscosity: 2.613e-05 m2/s
vapour diffusivity at 1 bar: 2.00e-04 m2/s
vapour diffusivity at total pressure: 2.00e-05 m2/s
reaction enthalpy: 57 kJ/mol; entropy: -66 J/(mol K)
molar mass SiO2: 60.1, Si(OH)4: 96.1 g/mol
oxide density: 2200 kg/m3
equilibrium constant: 4.918e-06
Si(OH)4 surface pressure: 0.492 Pa
surface concentration c_s: 3.697e-05 mol/m3
speed: 20 m/s; Re: 15307; Sc: 1.307
mean Sherwood number (rule): 89.8
mean transfer velocity (rule): 0.0898 m/s
mean molar flux J: 3.321e-06 mol/(m2 s)
mean oxide mass loss: 0.0718 mg/(cm2 h)
mean recession: 0.327 um/h
recession at 5 m/s, rule / marched: 0.1633 / 0.1639 um/h
recession at 20 m/s, rule / marched: 0.3266 / 0.3278 um/h
recession at 80 m/s, rule / marched: 0.6531 / 0.6556 um/h
speed exponent from marching: 0.5000
trailing-edge / mean flux, marched: 0.5008
Sc=10 transfer, marched / similarity: 1.0000
pressure exponent, fixed water fraction: 1.5000
99% velocity layer at plate end: 0.794 mm
rate factor for 10 kJ/mol enthalpy error: 2.12
tripped turbulent / laminar at 20 m/s: 1.00
tripped turbulent / laminar at 80 m/s: 1.52
speed for Re=5e5: 653 m/s
gas 200 K hotter than wall, rate change: 5.5 %
release share from Re_x<100: 8.1 %
transfer / kinetic velocity limit: 6.05e-04
sticking probability for 10% kinetic loss: 5.45e-03
water depletion at wall, about 2p_s/p_w: 9.8e-06
time to recede 10% of layer thickness: 243 h
```
